\section*{The Field That Equalizes Polar and Monoclinic Hafnia Energies}

\section*{Problem}

Hafnia, HfO$_2$, has a monoclinic phase without spontaneous polarization and a polar phase with space group Pca2$_1$. At zero field the polar phase lies higher by $\Delta=80$~meV per formula unit. Its spontaneous polarization is $P_s=50~\mu$C/cm$^2$ (0.5~C/m$^2$), and its volume per formula unit is $V_o=33.5$~\AA$^3$.

A uniform film of hafnia fills a capacitor with ideal metal electrodes, held at a fixed voltage.
\begin{enumerate}
\item Neglecting induced polarization, find the field in the film at which the two phases have equal energy.
\item Find how this field changes when both phases also polarize linearly, and when the lattice vibrates at 300~K.
\item Decide whether a film 10~nm thick could be held at such a field, and what a working field of 3~MV/cm achieves instead.
\end{enumerate}

The gap $\Delta$ is a static-lattice energy difference, without vibrational energy. The polar phase is taken as a single domain with its polarization along the field, unless a tilt is stated. Stress, piezoelectric strain, surface energy and nonpolar layers at the electrodes are left out. The parameters are round or rough typical values.

\section*{Solution}

\subsection*{The energy to compare at fixed voltage}

The battery exchanges energy with the film, so the energy of the film alone does not decide which phase is favoured. The quantity to minimize is the energy of film and battery together.

Let the film have thickness $d$, and let $\sigma$ be the free charge per area on the positive electrode. Fields and polarizations are counted positive when they point from the positive to the negative electrode. Gauss's law then gives
\begin{equation}
\sigma=\varepsilon_0E+P,\qquad E=\frac{\sigma-P}{\varepsilon_0}.
\label{gauss}
\end{equation}
When the battery delivers the charge $\sigma$ at voltage $U$, its own energy falls by $U\sigma$ per area. With $u(P)$ the internal energy of the crystal per volume at polarization $P$, the total energy per area is
\begin{equation}
g(\sigma,P)=d\left[u(P)+\frac{\varepsilon_0E^2}{2}\right]-U\sigma .
\label{total}
\end{equation}
The free charge adjusts until $g$ is stationary. Since $\partial E/\partial\sigma=1/\varepsilon_0$,
\begin{equation}
\frac{\partial g}{\partial\sigma}
=d\,\varepsilon_0E\,\frac{1}{\varepsilon_0}-U=0
\quad\Rightarrow\quad E=\frac{U}{d}.
\end{equation}
This is a minimum, because the second derivative $d/\varepsilon_0$ is positive. Now insert $U=Ed$ and $\sigma=\varepsilon_0E+P$ into Eq.~(\ref{total}) and divide by $d$:
\begin{align}
\frac{g}{d}
&=u(P)+\frac{\varepsilon_0E^2}{2}-E(\varepsilon_0E+P)\nonumber\\
&=u(P)-EP-\frac{\varepsilon_0E^2}{2}.
\label{enthalpy}
\end{align}
The term $-EP$ carries a full factor of one for any $P$, spontaneous or induced. Inducing a polarization also raises $u(P)$, and that cost is counted separately below. The last term belongs to the vacuum field and is present in both phases.

\subsection*{Rigid polarization}

Without induced polarization, $P=P_s$ in the polar phase and $P=0$ in the monoclinic phase. Put the zero of energy at the monoclinic phase without field, and multiply Eq.~(\ref{enthalpy}) by the volume per formula unit. If both phases have the volume $V_o$, the energies per formula unit are
\begin{align}
h_o&=\Delta-P_sV_oE-\tfrac12\varepsilon_0E^2V_o,\\
h_m&=-\tfrac12\varepsilon_0E^2V_o .
\end{align}
The vacuum terms cancel in the difference, $h_o-h_m=\Delta-P_sV_oE$. It vanishes at
\begin{equation}
E^*=\frac{\Delta}{P_sV_o}.
\label{main}
\end{equation}

The denominator is the dipole moment per formula unit:
\begin{equation}
P_sV_o=(0.5~\mathrm{C/m^2})(33.5\times10^{-30}~\mathrm{m^3})
=1.045~e\,\text{\AA}.
\end{equation}
An energy of 80~meV divided by the charge $e$ is 0.080~V, and 1~V/\AA\ equals 100~MV/cm. Hence
\begin{equation}
E^*=\frac{0.080~\mathrm{V}}{1.045~\text{\AA}}
=7.65~\mathrm{MV/cm}.
\end{equation}
To one figure this is 8~MV/cm. Across 10~nm it requires 7.65~V. The size of the result is easy to see: the dipole is close to one elementary charge displaced by one \aa ngstr\"om, and the field must do 80~meV of work on it.

The energy gap and the polarization do not fix the field by themselves. The volume is needed because $\Delta$ is given per formula unit while $P_s$ is a dipole per volume. At fixed $P_s$, a volume of 32~\AA$^3$ would give $7.65\times33.5/32=8.0$~MV/cm.

Equation~(\ref{main}) also shows the sensitivity to the gap. At fixed $P_s$ and $V_o$,
\begin{equation}
\frac{dE^*}{d\Delta}=\frac{1}{P_sV_o},
\end{equation}
so each 10~meV of gap changes the field by 0.96~MV/cm. An uncertainty of 10~meV in a calculated gap therefore makes even the first figure of $E^*$ uncertain.

\subsection*{A tilted polar axis}

Let the polar axis make an angle $\theta$ with the field. In a wide, uniform film between equipotential electrodes there is no lateral field, so the component $P_s\cos\theta$ alone couples to $E$. Replacing $P_s$ by this component gives
\begin{equation}
E^*(\theta)=\frac{\Delta}{P_sV_o\cos\theta},\qquad 0\le\theta<90^\circ .
\end{equation}
At $45^\circ$ the field is 10.8~MV/cm. As $\theta$ approaches $90^\circ$ it diverges, since a rigid dipole perpendicular to the field gains no energy. For $\theta>90^\circ$ the field raises the energy of the polar domain, and the rigid model has no crossing at positive $E$.

\subsection*{Linear induced polarization}

The neglected polarization is not small at this field. With relative permittivities $\epsilon_o=25$ and $\epsilon_m=18$ for the polar and monoclinic phases, the induced part $\varepsilon_0(\epsilon-1)E^*$ is 16.3 and 11.5~$\mu$C/cm$^2$, respectively. The first is about a third of $P_s$. What matters for the crossing, however, is the difference between the two phases.

Describe the response of either phase by a harmonic restoring energy with susceptibility $\chi=\epsilon-1$:
\begin{equation}
u(P)=u_0+\frac{(P-P_0)^2}{2\varepsilon_0\chi},
\end{equation}
where $P_0=P_s$ in the polar phase and $P_0=0$ in the monoclinic phase. Now $g$ must be stationary in $P$ as well. At fixed $\sigma$, Eq.~(\ref{gauss}) gives $\partial E/\partial P=-1/\varepsilon_0$, so
\begin{equation}
\frac1d\frac{\partial g}{\partial P}
=\frac{P-P_0}{\varepsilon_0\chi}-E=0
\quad\Rightarrow\quad P=P_0+\varepsilon_0\chi E .
\end{equation}
Insert this into Eq.~(\ref{enthalpy}), which holds for any $P$:
\begin{align}
\frac gd
&=u_0+\frac{\varepsilon_0\chi E^2}{2}
-E(P_0+\varepsilon_0\chi E)-\frac{\varepsilon_0E^2}{2}\nonumber\\
&=u_0-P_0E-\frac{\varepsilon_0(1+\chi)E^2}{2}\nonumber\\
&=u_0-P_0E-\frac{\varepsilon_0\epsilon E^2}{2}.
\label{response}
\end{align}
Half of the energy gained by the induced dipoles has been spent on the restoring energy. That is the origin of the factor one half.

The monoclinic phase is also slightly larger, with $V_m=34.6$~\AA$^3$. Compare the same number of formula units at the same voltage and the same electrode area. The thickness then scales with the volume, so if $E$ denotes the field in the polar film, the field in the monoclinic film is $E_m=EV_o/V_m$. From Eq.~(\ref{response}),
\begin{align}
h_o&=\Delta-P_sV_oE-\tfrac12\varepsilon_0\epsilon_oE^2V_o,\\
h_m&=-\tfrac12\varepsilon_0\epsilon_m
\left(\frac{EV_o}{V_m}\right)^2V_m
=-\tfrac12\varepsilon_0\epsilon_mE^2\frac{V_o^2}{V_m}.
\end{align}
Setting $h_o=h_m$ gives a quadratic equation,
\begin{equation}
\Delta=bE+aE^2,
\label{quadratic}
\end{equation}
with
\begin{equation}
b=P_sV_o,\qquad
a=\frac{\varepsilon_0V_o}{2}
\left(\epsilon_o-\epsilon_m\frac{V_o}{V_m}\right).
\end{equation}
The root that goes over into $\Delta/b$ when $a\to0$ is
\begin{equation}
E=\frac{-b+\sqrt{b^2+4a\Delta}}{2a}
=\frac{2\Delta}{b+\sqrt{b^2+4a\Delta}} .
\label{root}
\end{equation}
The second form follows on multiplying numerator and denominator by $b+\sqrt{b^2+4a\Delta}$.

For the numbers above the result is 7.30~MV/cm. The modest shift can be checked by hand. At $E^*$ the induced dipoles lower the energy of a phase by $\tfrac12E^*P_{\rm ind}V_o=\Delta P_{\rm ind}/(2P_s)$, if the volume difference is ignored. This is $80\times16.3/100=13.0$~meV for the polar phase and $80\times11.5/100=9.2$~meV for the monoclinic phase. The difference of 3.8~meV, at 0.96~MV/cm per 10~meV, lowers the field by about 0.4~MV/cm.

If the response of the polar phase were counted and that of the monoclinic phase omitted, the field would come out as 6.70~MV/cm. The shift from 7.65~MV/cm would then be 0.95 instead of 0.35~MV/cm, nearly three times as large as it should be.

Three limits show what Eq.~(\ref{root}) contains.
\begin{itemize}
\item For equal permittivities and equal volumes, $a=0$ and the rigid result is recovered, however large the common permittivity.
\item For rigid phases of different volume, $\epsilon_o=\epsilon_m=1$. The remaining vacuum term changes $E^*$ by a relative amount of $-2\times10^{-4}$, which justifies the equal volumes used earlier.
\item For $P_s\to0$ with $a>0$, the crossing moves to $E=\sqrt{\Delta/a}$. In principle, a field can thus favour a nonpolar phase whose dielectric response is the stronger one. With the other values used here, however, this would take 34~MV/cm, far above breakdown and outside the range where a linear response can be trusted.
\end{itemize}
If $a$ is negative, the monoclinic phase gains more from its response and the crossing field rises. The quadratic then has a second, higher root, above which the monoclinic phase is again the lower one. For $b^2+4a\Delta<0$ there is no crossing at all.

These closed forms were compared with a direct numerical minimization of Eq.~(\ref{total}) over $\sigma$ and, where it can vary, $P$, followed by a search for the voltage of equal energies. The minimization gave 7.652~MV/cm for rigid phases and 7.30~MV/cm with response, in agreement with Eqs.~(\ref{main}) and (\ref{root}). This tests the algebra, not the assumption that the response stays linear at such fields.

\subsection*{Vibrations at 300 K}

At finite temperature the static gap must be replaced by a free-energy gap. A formula unit has three atoms and therefore nine vibrational modes. As a rough model, give all nine the same quantum $w=40$~meV in the monoclinic phase, and let the modes of the polar phase be softer by a fraction $s=0.03$. This softening is an assumption made to find the sensitivity. It is not a computed property of hafnia.

The free energy of one harmonic mode is
\begin{equation}
f(w)=\frac w2+k_BT\ln\left(1-e^{-w/k_BT}\right),
\end{equation}
and its derivative is
\begin{equation}
\frac{df}{dw}=\frac12+\frac{1}{e^{w/k_BT}-1}.
\end{equation}
Lowering each quantum by $sw$ lowers the gap, to first order in $s$, by
\begin{equation}
\delta\Delta=9s\,w\left(\frac12+\frac{1}{e^{w/k_BT}-1}\right).
\end{equation}
This is the softening times the mean vibrational energy. With $k_BT=25.9$~meV, the bracket is 0.77 and $\delta\Delta=9\times0.03\times40\times0.77=8.3$~meV. An explicit sum over the oscillator levels gives 8.4~meV.

The rigid crossing field falls to 6.85~MV/cm, and with induced polarization included it is 6.56~MV/cm. If the polar phase were stiffer instead, the vibrational shift would have the opposite sign.

\subsection*{The cases side by side}

\begin{center}
\begin{tabular}{lc}
\hline
Case & Field (MV/cm)\\
\hline
Rigid, aligned & 7.65\\
Rigid, axis tilted by $45^\circ$ & 10.8\\
Both phases respond & 7.30\\
Polar response alone (incomplete) & 6.70\\
Rigid, polar modes 3\% softer & 6.85\\
Both respond, modes 3\% softer & 6.56\\
\hline
\end{tabular}
\end{center}
All rows use the same static gap, polarization and polar volume. Except for the tilted case, they lie between 6.5 and 7.7~MV/cm.

\subsection*{Can the film be held at this field?}

A rough breakdown field for a thin hafnia film is 5~MV/cm. Every field in the table exceeds it. Tunnelling gives a second, independent objection.

Take an electron barrier $\phi=2$~eV at the electrode and a tunnelling mass $m=0.2\,m_e$, both rough. At the field $E^*$ the barrier height at depth $x$ is $\phi-eE^*x$. It vanishes at $x=\phi/(eE^*)=2.6$~nm, well inside the 10~nm film, so the barrier is triangular. For an electron at the Fermi level, the semiclassical transmission is $e^{-B}$ with
\begin{align}
B&=\frac2\hbar\int_0^{\phi/(eE^*)}
\sqrt{2m(\phi-eE^*x)}\,dx\nonumber\\
&=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar eE^*}=11.3 .
\end{align}

An electron whose energy of motion normal to the electrode lies $\eta$ below the Fermi level sees the barrier $\phi+\eta$, if its transverse energy is taken to be the same in the metal and in the film. With the smaller mass in the film, the transverse energy would be larger there at the same transverse momentum, and the current would be lower, by a factor of about $m/m_e=0.2$ if the mass in the film is the same in all directions; this is neglected. At zero temperature its transverse energy can range from 0 to $\eta$. Counting both spins, this gives $m_e\eta/(\pi\hbar^2)$ transverse states per area. Each contributes a current $e\,T(\eta)\,d\eta/(2\pi\hbar)$, so
\begin{equation}
J=\frac{em_e}{2\pi^2\hbar^3}\int_0^\infty\eta\,T(\eta)\,d\eta .
\label{supply}
\end{equation}
The upper limit may be taken as infinite because $T$ falls rapidly with depth. Expanding the exponent to first order gives $T\simeq e^{-B-c\eta}$, where $c=3B/(2\phi)=2\sqrt{2m\phi}/(\hbar eE^*)$. Since $\int_0^\infty\eta e^{-c\eta}d\eta=1/c^2$,
\begin{equation}
J\simeq\frac{e^3E^{*2}}{16\pi^2\hbar\phi}\,\frac{m_e}{m}\,e^{-B},
\end{equation}
which is the Fowler--Nordheim formula. It gives $2.8\times10^3$~A/cm$^2$. Numerical integration of Eq.~(\ref{supply}) gives $2.6\times10^3$~A/cm$^2$. The closed form is the larger because $(\phi+\eta)^{3/2}$ lies above its tangent, so linearizing the exponent overestimates the transmission.

At 7.65~V this current dissipates $2\times10^4$~W per cm$^2$ of film. The figure belongs to the assumed parameters and is not a prediction for a given film, since $B$ depends strongly on the barrier and mass. A barrier of 2.5~eV instead of 2~eV would raise $B$ by about 4.5 and lower the current about a hundredfold. Lowering of the barrier by the image force, which is left out, would increase the current. With these parameters a steady field of $E^*$ is not a usable operating condition.

\subsection*{What a working field achieves}

At 3~MV/cm the rigid polar phase gains
\begin{equation}
P_sV_oE=(1.045~e\,\text{\AA})(0.03~\mathrm{V/\text{\AA}})
=31.4~\mathrm{meV}
\end{equation}
per formula unit. The monoclinic phase is still lower by $80-31.4=48.6$~meV. Induced polarization hardly changes this: its contribution to the difference, about 4~meV at $E^*$, scales as $E^2$ and is below 1~meV here.

In this model, then, a working field does not by itself make the polar phase the ground state. For 3~MV/cm to equalize the energies, other contributions would have to reduce the gap to about 31~meV. Surface energy, strain and dopants can enter that balance. Alternatively, the polar phase can persist while metastable if the path to the monoclinic phase has a high enough barrier.

The crossing field must also be kept apart from the coercive field. The latter reverses the polarization within the polar phase, between two states that have equal energy at zero field. It depends on barriers, nucleation and domain-wall motion, none of which enters Eq.~(\ref{main}).

\subsection*{Comparison with real capacitors}

Ferroelectric hafnia capacitors commonly use films about 10~nm thick, often doped or alloyed with zirconia. The polarization of 50~$\mu$C/cm$^2$ is typical of calculations for an ideal, aligned crystal. Measured remanent values are often lower, since films are polycrystalline and may contain nonpolar grains. These two causes act differently here. Tilt raises the crossing field of a grain, to 10.8~MV/cm at $45^\circ$ if there is no lateral field. Uncompensated polarization charge on the side walls of a grain would create such a field and raise the crossing further. Nonpolar grains beside a polar grain lower the average polarization of the film without changing the dipole per formula unit in the polar grain, so the film average should not simply replace $P_s$ in Eq.~(\ref{main}). A nonpolar layer in series with the polar hafnia, for example at an electrode, takes part of the voltage. At the same voltage the field in the hafnia then differs between the two phases, so Eq.~(\ref{main}) cannot be applied with a single field. The energies of the whole stack must be compared instead. The gap itself depends on the electronic-structure method, on composition and on strain, and each 10~meV moves the result by about 1~MV/cm. The numerical output lists the values used here.

\section*{Table of computed values}
\begin{verbatim}
INPUTS (round or rough typical values)
energy gap per f.u.: 80.0 meV
spontaneous polarization: 50.0 uC/cm2
polar volume per f.u.: 33.5 angstrom^3
monoclinic volume per f.u.: 34.6 angstrom^3
polar permittivity: 25.0 (relative)
monoclinic permittivity: 18.0 (relative)
film thickness: 10.0 nm
temperature: 300 K
RIGID POLARIZATION
dipole per f.u.: 1.045 e angstrom
equalizing field, formula: 7.652 MV/cm
equalizing field, minimization: 7.652 MV/cm
voltage across film: 7.65 V
field change per 10 meV of gap: 0.96 MV/cm
tilt of polar axis: 45 degrees
equalizing field, tilted axis: 10.82 MV/cm
relative shift from volumes alone: -2.2e-04 
INDUCED POLARIZATION
induced in polar phase: 16.3 uC/cm2
induced in monoclinic phase: 11.5 uC/cm2
field, both phases respond: 7.30 MV/cm
same, by minimization: 7.30 MV/cm
field, only polar phase responds: 6.70 MV/cm
VIBRATIONS
assumed mode quantum: 40.0 meV
assumed softening of polar phase: 3.0 percent
drop of free-energy gap: 8.41 meV
first-order estimate of drop: 8.32 meV
field with softening, rigid: 6.85 MV/cm
field with softening and response: 6.56 MV/cm
BREAKDOWN AND TUNNELLING
rough breakdown field: 5.0 MV/cm
assumed barrier: 2.0 eV
assumed tunnelling mass: 0.2 electron masses
Fowler-Nordheim exponent: 11.29 
current, numerical integral: 2.6e+03 A/cm2
current, closed form: 2.8e+03 A/cm2
heat per area: 2.0e+04 W/cm2
WORKING FIELD
working field: 3.0 MV/cm
field energy gain per f.u.: 31.4 meV
remaining gap per f.u.: 48.6 meV
\end{verbatim}
